# Interface charge from flat-band voltages at two oxide thicknesses: verification in Python

```python
# Result under test: for two MOS capacitors that differ only in oxide thickness d,
#   N_i = -eps_ox * (V_FB(d2) - V_FB(d1)) / (q * (d2 - d1)),
# where V_FB is the flat-band voltage and N_i the net number of positive
# elementary charges per area at the Si/SiO2 interface.
# Independent road: solve Poisson's equation in oxide and p-type silicon, compute
# the capacitance-voltage curve, and read V_FB from the flat-band capacitance.
# Minority carriers are left out: they are negligible near flat band.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, k_B, eps0 = const.e, const.k, const.epsilon_0
nm, per_cm2, per_cm3 = 1e-9, 1e4, 1e6
kappa_ox, kappa_si = 3.9, 11.7
eps_ox, eps_si = kappa_ox * eps0, kappa_si * eps0
temperature = 300.0
v_thermal = k_B * temperature / q
acceptors = 1e16 * per_cm3
phi_ms = -0.90                       # work-function term, V
d_thin, d_thick = 10 * nm, 20 * nm
delta_v = -0.10                      # V_FB(thick) - V_FB(thin), V
debye = np.sqrt(eps_si * v_thermal / (q * acceptors))


def sheet_from_shift(shift, d1, d2):
    """Interface charge number per area from the flat-band shift."""
    return -eps_ox * shift / (q * (d2 - d1))


def simulated_flat_band(d, sheet, bulk=0.0, offset=0.0):
    """V_FB read from a simulated C-V curve; offset = sheet distance from Si."""
    h_ox, h_si, n_si = 0.5 * nm, 1.0 * nm, 500
    n_ox = int(round(d / h_ox))
    cell_ox = np.r_[np.full(n_ox, h_ox), np.zeros(n_si)]
    cell_si = np.r_[np.zeros(n_ox), np.full(n_si, h_si)]
    link = np.r_[np.full(n_ox, eps_ox / h_ox), np.full(n_si, eps_si / h_si)]
    vol_ox = (cell_ox[:-1] + cell_ox[1:]) / 2
    vol_si = (cell_si[:-1] + cell_si[1:]) / 2
    fixed = q * bulk * vol_ox
    fixed[n_ox - 1 - int(round(offset / h_ox))] += q * sheet
    drive = np.zeros(len(fixed))
    drive[0] = link[0]
    inner = link[1:-1]

    def response(v_gate):
        psi = np.zeros(len(fixed))
        band = np.zeros((3, len(fixed)))
        band[0, 1:] = -inner
        band[2, :-1] = -inner
        for _ in range(300):
            holes = np.exp(-psi / v_thermal)
            residual = (fixed + q * acceptors * (holes - 1) * vol_si
                        + drive * (v_gate - phi_ms)
                        - (link[:-1] + link[1:]) * psi)
            residual[1:] += inner * psi[:-1]
            residual[:-1] += inner * psi[1:]
            band[1] = (link[:-1] + link[1:]
                       + q * acceptors * holes * vol_si / v_thermal)
            step = solve_banded((1, 1), band, residual)
            psi += step
            if np.max(np.abs(step)) < 1e-10:
                break
        else:
            raise AssertionError("Poisson solver did not converge")
        dpsi_dv = solve_banded((1, 1), band, drive)
        return link[0] * (1 - dpsi_dv[0]), psi[n_ox - 1]

    c_flat = 1 / (d / eps_ox + debye / eps_si)
    v_fb = brentq(lambda v: response(v)[0] - c_flat, -2.2, 0.0, xtol=1e-10)
    # The silicon must really be flat at the voltage found from capacitance.
    assert abs(response(v_fb)[1]) < 1e-4
    return v_fb


def simulated_sheet(n_thin, n_thick, **extra):
    """Apply the two-thickness formula to two simulated measurements."""
    shift = (simulated_flat_band(d_thick, n_thick, **extra)
             - simulated_flat_band(d_thin, n_thin, **extra))
    return sheet_from_shift(shift, d_thin, d_thick)


# Main answer and its forward check
n_i = sheet_from_shift(delta_v, d_thin, d_thick)
q_i = q * n_i
assert abs(n_i / per_cm2 - 2.2e11) < 0.05e11
v_thin = simulated_flat_band(d_thin, n_i)
v_thick = simulated_flat_band(d_thick, n_i)
assert abs((v_thick - v_thin) - delta_v) < 1e-4
for d, v in ((d_thin, v_thin), (d_thick, v_thick)):
    assert abs(v - (phi_ms - q_i * d / eps_ox)) < 1e-4

# Planted charges of both signs must be recovered
for planted in (1e11, 5e11, -3e11):
    planted *= per_cm2
    assert abs(simulated_sheet(planted, planted) / planted - 1) < 2e-3

# Sheet at a fixed distance from silicon: slope unchanged, intercept changed
offset = 1 * nm
n_offset = simulated_sheet(n_i, n_i, offset=offset)
assert abs(n_offset / n_i - 1) < 2e-3
v_offset = simulated_flat_band(d_thin, n_i, offset=offset)
assert abs(v_offset - v_thin - q_i * offset / eps_ox) < 1e-4

# Uniform bulk oxide charge, and its curvature at a third thickness
n_bulk = 1e16 * per_cm3
n_with_bulk = simulated_sheet(n_i, n_i, bulk=n_bulk)
bulk_formula = n_i + n_bulk * (d_thin + d_thick) / 2
assert abs(n_with_bulk / bulk_formula - 1) < 2e-3
v3 = [simulated_flat_band(d * nm, n_i, bulk=n_bulk) for d in (10, 20, 30)]
curvature = v3[2] - 2 * v3[1] + v3[0]
assert abs(curvature + q * n_bulk * (10 * nm) ** 2 / eps_ox) < 1e-4

# Unequal sheets: 10 percent more charge in the thicker oxide
n_unequal = simulated_sheet(n_i, 1.1 * n_i)
unequal_formula = (1.1 * n_i * d_thick - n_i * d_thin) / (d_thick - d_thin)
assert abs(n_unequal / unequal_formula - 1) < 2e-3

# Measurement errors
err_v, err_d = 0.005, 0.2 * nm       # of the shift; of each thickness
rel_v = err_v / abs(delta_v)
rel_d = np.sqrt(2) * err_d / (d_thick - d_thin)
rel_total = np.hypot(rel_v, rel_d)
rng = np.random.default_rng(1)
noise = rng.normal(size=(3, 200000))
samples = sheet_from_shift(delta_v + err_v * noise[0],
                           d_thin + err_d * noise[1],
                           d_thick + err_d * noise[2])
assert abs(np.std(samples) / n_i / rel_total - 1) < 0.02

# Oxide field and tunnelling (rough barrier, mass and breakdown field)
field = q_i / eps_ox
breakdown = 10e8                     # V/m
barrier, mass = 3.1 * q, 0.4 * const.m_e
action = quad(lambda x: np.sqrt(2 * mass * (barrier - q * field * x)),
              0, d_thin)[0] / const.hbar
log_transmission = -2 * action / np.log(10)

# Hole degeneracy and temperature mismatch (rough valence-band density)
n_valence = 3e19 * per_cm3
occupancy = acceptors / n_valence


def work_function_term(temp, gap=1.12):
    density = n_valence * (temp / 300.0) ** 1.5
    return -gap + k_B * temp / q * np.log(density / acceptors)


drift = k_B / q * (np.log(n_valence / acceptors) + 1.5)
numeric_drift = (work_function_term(301.0) - work_function_term(299.0)) / 2
assert abs(numeric_drift / drift - 1) < 1e-4

# Discrete charges: unscreened potential of one charge on the boundary
spacing = 1 / np.sqrt(n_i)
radius = spacing / 2
v_point = q / (2 * np.pi * (eps_ox + eps_si) * radius)
height = 1e-4 * nm                   # image solution, charge just inside oxide
distance = np.hypot(radius, height)
image = (eps_ox - eps_si) / (eps_ox + eps_si)
v_image = q * (1 + image) / (4 * np.pi * eps_ox * distance)
assert abs(v_image / v_point - 1) < 1e-6

print(f"Oxide thicknesses: {d_thin/nm:.0f} and {d_thick/nm:.0f} nm")
print(f"Flat-band shift, thick minus thin: {delta_v:.2f} V")
print(f"Relative permittivity of SiO2: {kappa_ox:.1f}")
print(f"Relative permittivity of Si: {kappa_si:.1f}")
print(f"Vacuum permittivity: {eps0:.4e} F/m")
print(f"Elementary charge: {q:.4e} C")
print(f"Oxide permittivity: {eps_ox:.4e} F/m")
print(f"Interface charge: {q_i:.3e} C/m^2")
print(f"Interface charge: {q_i*1e6/per_cm2:.4f} uC/cm^2")
print(f"Interface charge number: {n_i:.3e} m^-2")
print(f"Interface charge number: {n_i/per_cm2:.3e} cm^-2")
print(f"Temperature: {temperature:.0f} K")
print(f"Acceptor density: {acceptors/per_cm3:.1e} cm^-3")
print(f"Work-function term: {phi_ms:.2f} V")
print(f"Debye length in Si: {debye/nm:.1f} nm")
print(f"Simulated V_FB, thin oxide: {v_thin:.4f} V")
print(f"Simulated V_FB, thick oxide: {v_thick:.4f} V")
print(f"Sheet offset from Si: {offset/nm:.1f} nm")
print(f"Result with offset sheet: {n_offset/per_cm2:.3e} cm^-2")
print(f"V_FB change by offset, thin: {(v_offset-v_thin)*1e3:.1f} mV")
print(f"Assumed bulk charge: {n_bulk/per_cm3:.1e} cm^-3")
print(f"Apparent result with bulk: {n_with_bulk/per_cm2:.3e} cm^-2")
print(f"Relative change by bulk: {100*(n_with_bulk/n_i-1):.1f} %")
print(f"V_FB second difference, 10/20/30 nm: {curvature*1e3:.2f} mV")
print(f"Result, thick sheet 10% larger: {n_unequal/per_cm2:.3e} cm^-2")
print(f"Relative change by unequal sheets: {100*(n_unequal/n_i-1):.1f} %")
print(f"Assumed error of voltage shift: {err_v*1e3:.0f} mV")
print(f"Assumed error of each thickness: {err_d/nm:.1f} nm")
print(f"Charge error from voltage: {100*rel_v:.1f} %")
print(f"Charge error from thickness: {100*rel_d:.1f} %")
print(f"Combined charge error: {100*rel_total:.1f} %")
print(f"Combined charge error: {rel_total*n_i/per_cm2:.1e} cm^-2")
print(f"Oxide field at flat band: {field/1e8:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown/1e8:.0f} MV/cm")
print(f"Rough tunnel barrier: {barrier/q:.1f} eV")
print(f"Rough tunnel mass: {mass/const.m_e:.1f} electron masses")
print(f"log10 tunnel transmission, thin: {log_transmission:.0f}")
print(f"Rough valence-band density: {n_valence/per_cm3:.0e} cm^-3")
print(f"Acceptor/valence-band density ratio: {occupancy:.1e}")
print(f"Work-function drift, fixed gap: {drift*1e3:.2f} mV/K")
print(f"Charge error per K mismatch: {100*drift/abs(delta_v):.2f} %")
print(f"Mean spacing of charges: {spacing/nm:.1f} nm")
print(f"Point-charge potential at half spacing: {v_point*1e3:.1f} mV")
print(f"Thermal voltage: {v_thermal*1e3:.1f} mV")
print("no test failed")
```

Printed output:

```
Oxide thicknesses: 10 and 20 nm
Flat-band shift, thick minus thin: -0.10 V
Relative permittivity of SiO2: 3.9
Relative permittivity of Si: 11.7
Vacuum permittivity: 8.8542e-12 F/m
Elementary charge: 1.6022e-19 C
Oxide permittivity: 3.4531e-11 F/m
Interface charge: 3.453e-04 C/m^2
Interface charge: 0.0345 uC/cm^2
Interface charge number: 2.155e+15 m^-2
Interface charge number: 2.155e+11 cm^-2
Temperature: 300 K
Acceptor density: 1.0e+16 cm^-3
Work-function term: -0.90 V
Debye length in Si: 40.9 nm
Simulated V_FB, thin oxide: -1.0000 V
Simulated V_FB, thick oxide: -1.1000 V
Sheet offset from Si: 1.0 nm
Result with offset sheet: 2.155e+11 cm^-2
V_FB change by offset, thin: 10.0 mV
Assumed bulk charge: 1.0e+16 cm^-3
Apparent result with bulk: 2.305e+11 cm^-2
Relative change by bulk: 7.0 %
V_FB second difference, 10/20/30 nm: -4.64 mV
Result, thick sheet 10% larger: 2.586e+11 cm^-2
Relative change by unequal sheets: 20.0 %
Assumed error of voltage shift: 5 mV
Assumed error of each thickness: 0.2 nm
Charge error from voltage: 5.0 %
Charge error from thickness: 2.8 %
Combined charge error: 5.7 %
Combined charge error: 1.2e+10 cm^-2
Oxide field at flat band: 0.100 MV/cm
Rough breakdown field: 10 MV/cm
Rough tunnel barrier: 3.1 eV
Rough tunnel mass: 0.4 electron masses
log10 tunnel transmission, thin: -49
Rough valence-band density: 3e+19 cm^-3
Acceptor/valence-band density ratio: 3.3e-04
Work-function drift, fixed gap: 0.82 mV/K
Charge error per K mismatch: 0.82 %
Mean spacing of charges: 21.5 nm
Point-charge potential at half spacing: 17.1 mV
Thermal voltage: 25.9 mV
no test failed
```
